# Why two degenerate orbitals sharing leads do not broaden independently: test program

```python
"""
Two degenerate orbitals coupled equally to one left and one right channel.

Result under test (energy-independent widths, independent electrons):
    full width matrices:      T = 4 gL gR / ((E - e0)^2 + g^2)
    off-diagonals deleted:    T = 2 gL gR / ((E - e0)^2 + g^2 / 4)
gL, gR : full width that each lead gives to ONE orbital alone; g = gL + gR
e0     : common orbital energy;  E : electron energy;  T : per spin
The sum state has full width 2g; the difference state is decoupled.
Lattice tests use hopping = 1 and hbar = 1; the example uses meV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

SAME = np.array([1.0, 1.0])
OPPOSITE = np.array([1.0, -1.0])
# The matrix trace reaches a zero of T by cancellation of larger terms, so
# rounding leaves a remainder; this limit is far below every T in use.
TRACE_ZERO = 1e-10


def width_matrix(width, pattern=SAME):
    """Width matrix of one channel with relative amplitudes 'pattern'."""
    return width * np.outer(pattern, np.conj(pattern))


def drop_offdiagonal(matrix):
    return np.diag(np.diag(matrix))


def green(energy, hamiltonian, total_width):
    size = len(hamiltonian)
    return np.linalg.inv(energy * np.eye(size) - hamiltonian
                         + 0.5j * total_width)


def transmission(energy, hamiltonian, width_l, width_r):
    g_ret = green(energy, hamiltonian, width_l + width_r)
    product = (width_l @ g_ret) @ (width_r @ g_ret.conj().T)
    return np.trace(product).real


def wave_matching(energy, hamiltonian, v_left, v_right):
    """Transmission from the Schroedinger equation on two half-chains."""
    n = len(hamiltonian)
    k = np.arccos(-energy / 2)
    out = np.exp(1j * k)
    # unknowns: reflected amplitude, orbital amplitudes, transmitted amplitude
    a = np.zeros((n + 2, n + 2), complex)
    b = np.zeros(n + 2, complex)
    a[0, 0] = energy + out
    a[0, 1:n + 1] = -v_left
    b[0] = -energy - np.conj(out)
    a[1:n + 1, 1:n + 1] = energy * np.eye(n) - hamiltonian
    a[1:n + 1, 0] = -v_left
    a[1:n + 1, n + 1] = -v_right
    b[1:n + 1] = v_left
    a[n + 1, n + 1] = energy + out
    a[n + 1, 1:n + 1] = -v_right
    return abs(np.linalg.solve(a, b)[n + 1]) ** 2


# ---- Test: both transmission formulas against wave matching ----
t_l, t_r, e_lat = 0.25, 0.35, 0.3
err_full = err_separate = max_reversed = 0.0
for energy in np.linspace(-1.5, 1.5, 13):
    k = np.arccos(-energy / 2)
    g_l, g_r = 2 * t_l**2 * np.sin(k), 2 * t_r**2 * np.sin(k)
    g_sum = g_l + g_r
    shift = -(t_l**2 + t_r**2) * np.cos(k)
    formula = 4 * g_l * g_r / ((energy - e_lat - 2 * shift)**2 + g_sum**2)
    exact = wave_matching(energy, e_lat * np.eye(2), t_l * SAME, t_r * SAME)
    err_full = max(err_full, abs(formula - exact))
    # the diagonal model is the device with a separate lead pair per orbital
    formula_d = 2 * g_l * g_r / ((energy - e_lat - shift)**2 + g_sum**2 / 4)
    one = wave_matching(energy, e_lat * np.eye(1),
                        np.array([t_l]), np.array([t_r]))
    err_separate = max(err_separate, abs(formula_d - 2 * one))
    max_reversed = max(max_reversed, wave_matching(
        energy, e_lat * np.eye(2), t_l * SAME, t_r * OPPOSITE))
assert err_full < 1e-10
assert err_separate < 1e-10
assert max_reversed < 1e-20

# ---- Test: split levels block transmission at their midpoint ----
h_lat_split = np.diag([e_lat + 0.1, e_lat - 0.1])
t_lat_mid = wave_matching(e_lat, h_lat_split, t_l * SAME, t_r * SAME)
assert t_lat_mid < 1e-20

# ---- Test: decay and trapping on a long finite chain ----
n_lead, t_weak = 300, 0.05
dim = 2 * n_lead + 2
h_chain = np.zeros((dim, dim))
for start in (2, 2 + n_lead):
    for i in range(start, start + n_lead - 1):
        h_chain[i, i + 1] = h_chain[i + 1, i] = -1.0
    h_chain[:2, start] = h_chain[start, :2] = t_weak
vals, vecs = np.linalg.eigh(h_chain)
g_chain = 2 * (2 * t_weak**2)
err_decay = err_sum_state = 0.0
for time in (50.0, 100.0, 150.0, 200.0, 250.0):
    phases = np.exp(-1j * vals * time)
    amp = (vecs[:2] * phases) @ vecs[0]
    amp_sum = (vecs[:2] * phases) @ (vecs[0] + vecs[1]) / np.sqrt(2)
    pair_population = np.sum(abs(amp)**2)
    predicted = 0.5 * (1 + np.exp(-2 * g_chain * time))
    err_decay = max(err_decay, abs(pair_population - predicted))
    err_sum_state = max(err_sum_state, abs(
        np.sum(abs(amp_sum)**2) - np.exp(-2 * g_chain * time)))
    if time == 200.0:
        trapped, trapped_pred = pair_population, predicted
        trapped_diag = np.exp(-g_chain * time)
# tolerance: a finite band gives corrections of order width / bandwidth
assert err_decay < 0.01 and err_sum_state < 0.01

# ---- Worked example, energies in meV, Fermi energy at zero ----
gam_l = gam_r = 0.02
gam = gam_l + gam_r
offset = 1.0
temperature = 0.1
mev = 1e-3 * const.e
k_b = const.k / mev
hbar_ps = const.hbar / mev * 1e12
g_quantum = 2 * const.e**2 / const.h * 1e9
full_l, full_r = width_matrix(gam_l), width_matrix(gam_r)
diag_l, diag_r = drop_offdiagonal(full_l), drop_offdiagonal(full_r)
zero_h = np.zeros((2, 2))


def t_full(x, h=zero_h):
    return transmission(x, h, full_l, full_r)


def t_diag(x, h=zero_h):
    return transmission(x, h, diag_l, diag_r)


tiny = 1e-6  # the resonance value is the limit: the decoupled state is bound
peak_full, peak_diag = t_full(tiny), t_diag(tiny)
assert abs(peak_full - 1) < 1e-6 and abs(peak_diag - 2) < 1e-6
crossing = brentq(lambda x: t_full(x) - t_diag(x), 0.1 * gam, 3 * gam)
assert abs(crossing - gam / np.sqrt(2)) < 1e-9


def energy_integral(func):
    """Integral over all energies, mapped by x = gam * tan(angle)."""
    def integrand(angle):
        return func(gam * np.tan(angle)) * gam / np.cos(angle)**2
    left = quad(integrand, -np.pi / 2, 0, limit=300)[0]
    return left + quad(integrand, 0, np.pi / 2, limit=300)[0]


h_split_test = np.diag([0.015, -0.015])
area_full = energy_integral(t_full)
area_diag = energy_integral(t_diag)
area_split = energy_integral(lambda x: t_full(x, h_split_test))
area_formula = 4 * np.pi * gam_l * gam_r / gam
for area in (area_full, area_diag, area_split):
    assert abs(area / area_formula - 1) < 1e-5

# ---- Level splitting: formula, zero, dip width, large splitting ----
for x in (0.003, 0.011, 0.05, 0.3):
    split_formula = (4 * gam_l * gam_r * x**2
                     / ((x**2 - 0.015**2)**2 + gam**2 * x**2))
    assert abs(t_full(x, h_split_test) - split_formula) < 1e-10
delta = 0.004
h_delta = np.diag([delta / 2, -delta / 2])
assert abs(t_full(0.0, h_delta)) < TRACE_ZERO
dip_width = 2 * brentq(lambda x: t_full(x, h_delta) - 0.5,
                       1e-9, delta / 2, xtol=1e-15)
dip_formula = delta**2 / (2 * gam)
assert abs(dip_width / dip_formula - 1) < 0.01
h_far = np.diag([50 * gam, -50 * gam])
assert abs(t_full(50 * gam, h_far) - 1) < 1e-3
assert abs(t_diag(50 * gam, h_far) - 1) < 1e-3
assert abs(t_full(0.0, h_far)) < TRACE_ZERO
assert t_diag(0.0, h_far) > 1e-4


def thermal_average(func, kt, center):
    """Average of T with minus the Fermi derivative, Fermi energy at zero."""
    limit = 40 * kt
    marks = [0.0]
    for d in (0.0, 1e-4, 1e-3, 1e-2, 0.1, 1.0):
        marks += [center - d, center + d]
    marks = sorted({m for m in marks if abs(m) < limit})
    edges = [-limit] + marks + [limit]
    total = 0.0
    for low, high in zip(edges[:-1], edges[1:]):
        total += quad(lambda x: func(x) / (4 * kt * np.cosh(x / 2 / kt)**2),
                      low, high, limit=200)[0]
    return total


kt = k_b * temperature
h_off = offset * np.eye(2)
t_op_full, t_op_diag = t_full(0.0, h_off), t_diag(0.0, h_off)
avg_full = thermal_average(lambda x: t_full(x, h_off), kt, offset)
avg_diag = thermal_average(lambda x: t_diag(x, h_off), kt, offset)
cond_full, cond_diag = g_quantum * avg_full, g_quantum * avg_diag
assert abs(cond_full / cond_diag - 2) < 0.01
warm = 4.0
ratio_warm = (thermal_average(lambda x: t_full(x, h_off), k_b * warm, offset)
              / thermal_average(lambda x: t_diag(x, h_off),
                                k_b * warm, offset))
assert abs(ratio_warm - 1) < 0.15

# resonance at the Fermi energy, independent electrons only
res_full = thermal_average(t_full, kt, 0.0)
res_diag = thermal_average(t_diag, kt, 0.0)
res_split = thermal_average(lambda x: t_full(x, h_delta), kt, 0.0)
ratio_cold = (thermal_average(t_diag, 0.01 * gam, 0.0)
              / thermal_average(t_full, 0.01 * gam, 0.0))
ratio_hot = (thermal_average(t_diag, 20 * gam, 0.0)
             / thermal_average(t_full, 20 * gam, 0.0))
assert abs(ratio_cold - 2) < 0.01 and abs(ratio_hot - 1) < 0.03

# ---- Size of neglected effects at the operating point ----
# charging: isolated disc, no screening by gates, hence an upper estimate
radius_nm, eps_r = 50.0, 13.0
capacitance = 8 * const.epsilon_0 * eps_r * radius_nm * 1e-9
charging = const.e**2 / capacitance / mev
occupation = quad(lambda x: -np.trace(
    green(x, h_off, full_l + full_r)).imag / np.pi, -np.inf, 0)[0]
assert abs(occupation - np.arctan(gam / offset) / np.pi) < 1e-6
mean_shift = 2 * occupation * charging
h_shift = (offset + mean_shift) * np.eye(2)
loss_charge = 100 * (1 - t_full(0.0, h_shift) / t_op_full)
ratio_charge = t_full(0.0, h_shift) / t_diag(0.0, h_shift)

split_big = 0.2
h_big = h_off + np.diag([split_big / 2, -split_big / 2])
ratio_split = t_full(0.0, h_big) / t_diag(0.0, h_big)

uneven = np.array([1.0, np.sqrt(0.5)])  # second orbital: half the width
u_l, u_r = width_matrix(gam_l, uneven), width_matrix(gam_r, uneven)
ratio_uneven = (transmission(0.0, h_off, u_l, u_r)
                / transmission(0.0, h_off, drop_offdiagonal(u_l),
                               drop_offdiagonal(u_r)))

tunnel = 0.05
h_tunnel = h_off + tunnel * np.array([[0.0, 1.0], [1.0, 0.0]])
change_tunnel = 100 * (t_full(0.0, h_tunnel) / t_op_full - 1)


def t_flux(phase):
    pattern = np.array([1.0, np.exp(1j * phase)])
    return transmission(0.0, h_off, full_l, width_matrix(gam_r, pattern))


for phase in (0.5, 1.0, 2.0):
    estimate = 4 * gam_l * gam_r * np.cos(phase / 2)**2 / offset**2
    assert abs(t_flux(phase) / estimate - 1) < 0.01
assert abs(t_flux(np.pi)) < TRACE_ZERO
side_nm = 200.0
loop_area = (side_nm * 1e-9)**2
field_zero = const.h / (2 * const.e) / loop_area * 1e3
stray = 1.0
phase_stray = 2 * np.pi * stray * 1e-3 * loop_area * const.e / const.h
loss_stray = 100 * (1 - t_flux(phase_stray) / t_op_full)

fermi_lead = 10.0  # lead kinetic energy; width taken proportional to velocity
width_growth = 100 * (np.sqrt((fermi_lead + offset) / fermi_lead) - 1)

# ---- Output ----
print("LATTICE TESTS (hopping = 1, hbar = 1)")
print(f"max error, shared leads, full formula: {err_full:.1e}")
print(f"max error, separate leads, diagonal formula: {err_separate:.1e}")
print(f"largest T with one sign reversed: {max_reversed:.1e}")
print(f"T midway between split levels: {t_lat_mid:.1e}")
print(f"pair population at g*t = {g_chain * 200:.1f}: {trapped:.4f}")
print(f"  predicted, full widths: {trapped_pred:.4f}")
print(f"  predicted, diagonal widths: {trapped_diag:.4f}")
print(f"max error of pair population, all times: {err_decay:.4f}")
print("EXAMPLE INPUTS")
print(f"gamma_L = gamma_R: {gam_l:.3f} meV; gamma: {gam:.3f} meV")
print(f"levels above Fermi energy: {offset:.2f} meV")
print(f"temperature: {temperature:.2f} K; k_B T: {kt:.5f} meV")
print("WIDTHS AND TRANSMISSION (one-electron model)")
print(f"full width of sum state: {2 * gam:.3f} meV")
print(f"lifetime of sum state: {hbar_ps / (2 * gam):.2f} ps")
print(f"lifetime of one orbital alone: {hbar_ps / gam:.2f} ps")
print(f"peak T, full: {peak_full:.4f}; diagonal: {peak_diag:.4f}")
print(f"curves cross at |E - e0|: {crossing:.5f} meV")
print(f"integral of T, full: {area_full:.5f} meV")
print(f"integral of T, diagonal: {area_diag:.5f} meV")
print(f"integral of T, levels split by 0.03 meV: {area_split:.5f} meV")
print("OPERATING POINT, INDEPENDENT ELECTRONS")
print(f"T at Fermi energy, full: {t_op_full:.4e}")
print(f"T at Fermi energy, diagonal: {t_op_diag:.4e}")
print(f"2e^2/h: {g_quantum:.1f} nS")
print(f"conductance, full: {cond_full:.2f} nS")
print(f"conductance, diagonal: {cond_diag:.2f} nS")
print(f"ratio full/diagonal: {cond_full / cond_diag:.4f}")
print(f"same ratio at {warm:.1f} K: {ratio_warm:.3f}")
print("LEVEL AT FERMI ENERGY (independent electrons, thermal mean of T)")
print(f"full: {res_full:.4f}; diagonal: {res_diag:.4f}")
print(f"full, levels split by {delta * 1e3:.1f} ueV: {res_split:.4f}")
print(f"diagonal/full at k_B T = 0.01 gamma: {ratio_cold:.4f}")
print(f"diagonal/full at k_B T = 20 gamma: {ratio_hot:.4f}")
print(f"dip width, computed: {dip_width * 1e3:.4f} ueV")
print(f"dip width, delta^2/(2 gamma): {dip_formula * 1e3:.4f} ueV")
print("NEGLECTED EFFECTS AT THE OPERATING POINT")
print(f"disc radius: {radius_nm:.0f} nm; permittivity: {eps_r:.0f}")
print(f"charging energy of isolated disc: {charging:.2f} meV")
print(f"occupation per spin, both orbitals: {occupation:.5f}")
print(f"upper mean-field level shift: {mean_shift:.4f} meV")
print(f"  lowers T by {loss_charge:.1f} %; ratio: {ratio_charge:.4f}")
print(f"ratio, levels split by {split_big:.1f} meV: {ratio_split:.4f}")
print(f"ratio, second orbital at half width: {ratio_uneven:.4f}")
print(f"sum state raised {tunnel:.2f} meV: T by {change_tunnel:.1f} %")
print(f"loop side: {side_nm:.0f} nm; field for T = 0: {field_zero:.1f} mT")
print(f"loss of T in stray {stray:.1f} mT: {loss_stray:.3f} %")
print(f"lead kinetic energy at Fermi level: {fermi_lead:.0f} meV")
print(f"  width growth from Fermi energy to level: {width_growth:.1f} %")
print(f"time scale hbar/offset: {hbar_ps / offset:.3f} ps")
print("all assertions hold")
```

Running it gives:

```
LATTICE TESTS (hopping = 1, hbar = 1)
max error, shared leads, full formula: 4.4e-16
max error, separate leads, diagonal formula: 6.7e-16
largest T with one sign reversed: 2.3e-32
T midway between split levels: 3.5e-31
pair population at g*t = 2.0: 0.5091
  predicted, full widths: 0.5092
  predicted, diagonal widths: 0.1353
max error of pair population, all times: 0.0009
EXAMPLE INPUTS
gamma_L = gamma_R: 0.020 meV; gamma: 0.040 meV
levels above Fermi energy: 1.00 meV
temperature: 0.10 K; k_B T: 0.00862 meV
WIDTHS AND TRANSMISSION (one-electron model)
full width of sum state: 0.080 meV
lifetime of sum state: 8.23 ps
lifetime of one orbital alone: 16.46 ps
peak T, full: 1.0000; diagonal: 2.0000
curves cross at |E - e0|: 0.02828 meV
integral of T, full: 0.12566 meV
integral of T, diagonal: 0.12566 meV
integral of T, levels split by 0.03 meV: 0.12566 meV
OPERATING POINT, INDEPENDENT ELECTRONS
T at Fermi energy, full: 1.5974e-03
T at Fermi energy, diagonal: 7.9968e-04
2e^2/h: 77480.9 nS
conductance, full: 123.86 nS
conductance, diagonal: 62.01 nS
ratio full/diagonal: 1.9976
same ratio at 4.0 K: 1.028
LEVEL AT FERMI ENERGY (independent electrons, thermal mean of T)
full: 0.8957; diagonal: 1.4963
full, levels split by 4.0 ueV: 0.8907
diagonal/full at k_B T = 0.01 gamma: 1.9980
diagonal/full at k_B T = 20 gamma: 1.0135
dip width, computed: 0.1995 ueV
dip width, delta^2/(2 gamma): 0.2000 ueV
NEGLECTED EFFECTS AT THE OPERATING POINT
disc radius: 50 nm; permittivity: 13
charging energy of isolated disc: 3.48 meV
occupation per spin, both orbitals: 0.01273
upper mean-field level shift: 0.0886 meV
  lowers T by 15.6 %; ratio: 1.9980
ratio, levels split by 0.2 meV: 1.9778
ratio, second orbital at half width: 1.7990
sum state raised 0.05 meV: T by -9.3 %
loop side: 200 nm; field for T = 0: 51.7 mT
loss of T in stray 1.0 mT: 0.092 %
lead kinetic energy at Fermi level: 10 meV
  width growth from Fermi energy to level: 4.9 %
time scale hbar/offset: 0.658 ps
all assertions hold
```
